# Singlet-paired CCD0 and the pair-spin split of the doubles amplitudes

## 1. Premises and conventions

1. There are $2n$ electrons in a finite set of real orthonormal spatial orbitals $\varphi_p$. Formulas are in atomic units.
2. The reference $\Phi$ is one determinant with $n$ doubly occupied orbitals $i,j,k,l$. The $v$ virtual orbitals are $a,b,c,d$, and general orbitals are $p,q,r,s$. Sums are unrestricted unless marked.
3. The Hamiltonian is spin-free.
4. The cluster operator is spin-free and consists of double excitations.

Sections 2–7 rest on these four premises. Section 8 adds canonical Hartree–Fock orbitals.

Let $p^\dagger_\mu$ create an electron of spin $\mu=\alpha,\beta$ in $\varphi_p$, and put $E_{pq}=\sum_\mu p^\dagger_\mu q_\mu$. Then

$$H=\sum_{pq}h_{pq}E_{pq}+\tfrac12\sum_{pqrs}(pq|rs)\,(E_{pq}E_{rs}-\delta_{qr}E_{ps}),$$

where $(pq|rs)$ is the Coulomb integral between the densities $\varphi_p\varphi_q$ and $\varphi_r\varphi_s$. The generators $E_{pq}$ commute with the total spin and obey

$$[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}.\tag{1}$$

For an array $x$ define the doubles operator

$$D[x]=\tfrac12\sum_{ijab}x_{ij}^{ab}E_{ai}E_{bj},\qquad x_{ij}^{ab}=x_{ji}^{ba}.\tag{2}$$

The symmetry condition costs nothing: by (1) the $E_{ai}$ commute among themselves, so a part of $x$ that violates it cancels in the sum.

Coupled cluster doubles (CCD) uses $\Psi=e^T\Phi$ with $T=D[t]$, and $\bar H=e^{-T}He^T$. Since $T$ raises the excitation level, the exponentials terminate and $\bar H$ is a polynomial in the generators.

In $\bar H\Phi$, commute every generator not of the type $E_{ai}$ to the right, where $E_{ij}\Phi=2\delta_{ij}\Phi$ and $E_{ia}\Phi=E_{ab}\Phi=0$. Each commutator shortens the product, so the process ends with a polynomial in the $E_{ai}$ acting on $\Phi$. Its doubly excited part has the form $D[\Omega]\Phi$, which defines the residual array $\Omega[t]$. The CCD equations are

$$\Omega[t]=0,\qquad E=\langle\Phi|\bar H|\Phi\rangle.\tag{3}$$

## 2. Symmetric and antisymmetric amplitudes

Split any array by its behaviour under exchange of the virtual indices:

$$(x^\pm)_{ij}^{ab}=\tfrac12\left(x_{ij}^{ab}\pm x_{ij}^{ba}\right),\qquad \sigma=t^+,\quad \pi=t^-,\quad t=\sigma+\pi.\tag{4}$$

By (2), $x_{ji}^{ab}=x_{ij}^{ba}$, so exchanging $i,j$ has the same effect as exchanging $a,b$:

$$\sigma_{ij}^{ab}=\sigma_{ij}^{ba}=\sigma_{ji}^{ab},\qquad \pi_{ij}^{ab}=-\pi_{ij}^{ba}=-\pi_{ji}^{ab}.\tag{5}$$

Hence $\pi$ vanishes for $i=j$ and for $a=b$.

Write $x\cdot y=\sum_{ijab}x_{ij}^{ab}y_{ij}^{ab}$. Relabelling $a\leftrightarrow b$ turns $x^+\cdot y^-$ into its negative, so $x^+\cdot y^-=0$.

## 3. The split is a split by pair spin

Occupied and virtual indices are distinct, so anticommutation gives

$$E_{ai}E_{bj}=\sum_{\mu\nu}a^\dagger_\mu b^\dagger_\nu\,j_\nu i_\mu=\sum_{\mu\nu}\left(a^\dagger_\mu b^\dagger_\nu\right)\left(i^\dagger_\mu j^\dagger_\nu\right)^\dagger.\tag{6}$$

Couple the two spins to a singlet and a triplet:

$$S^\dagger_{pq}=\tfrac1{\sqrt2}\left(p^\dagger_\alpha q^\dagger_\beta-p^\dagger_\beta q^\dagger_\alpha\right),$$

$$\Theta^\dagger_{pq,1}=p^\dagger_\alpha q^\dagger_\alpha,\qquad \Theta^\dagger_{pq,0}=\tfrac1{\sqrt2}\left(p^\dagger_\alpha q^\dagger_\beta+p^\dagger_\beta q^\dagger_\alpha\right),\qquad \Theta^\dagger_{pq,-1}=p^\dagger_\beta q^\dagger_\beta.$$

Anticommuting the two creators shows that $S^\dagger_{qp}=S^\dagger_{pq}$ and $\Theta^\dagger_{qp,M}=-\Theta^\dagger_{pq,M}$.

The step from the four products $p^\dagger_\mu q^\dagger_\nu$ to these four operators is an orthogonal transformation. The right side of (6) is a scalar product over the four spin labels and keeps its form:

$$E_{ai}E_{bj}=S^\dagger_{ab}S_{ij}+\sum_{M=-1}^{1}\Theta^\dagger_{ab,M}\Theta_{ij,M}.\tag{7}$$

Insert (7) in (2). The first term is symmetric in $ab$ and drops out against $\pi$. The second is antisymmetric and drops out against $\sigma$. Therefore $T=D[\sigma]+D[\pi]$ with

$$D[\sigma]=\tfrac12\sum_{ijab}\sigma_{ij}^{ab}S^\dagger_{ab}S_{ij},\qquad D[\pi]=\tfrac12\sum_{ijab}\pi_{ij}^{ab}\sum_M\Theta^\dagger_{ab,M}\Theta_{ij,M}.\tag{8}$$

Thus $\sigma$ moves a singlet pair from occupied to virtual orbitals, and $\pi$ moves a triplet pair. Each operator is built from the $E_{pq}$ and commutes with the total spin. Both $e^{T}\Phi$ and $e^{D[\sigma]}\Phi$ are therefore singlets; the label "triplet" refers to the transferred pair.

The reference holds $n(n+1)/2$ singlet pairs ($i\le j$) and $n(n-1)/2$ triplet pairs ($i<j$). Counting each triplet three times gives $n(2n-1)$, the number of electron pairs. The Be reference $1s^22s^2$ has 3 singlet pairs and 1 triplet pair. The Mg reference $1s^22s^22p^63s^2$ has 21 and 15.

## 4. The correlation energy

**Overlap of two doubles vectors.** Expand $D[x]$ with (6). The $\alpha\beta$ and $\beta\alpha$ terms are equal by (2). In a same-spin term, the four orderings of $i,j$ and $a,b$ combine to $\tfrac12(x_{ij}^{ab}-x_{ij}^{ba}-x_{ji}^{ab}+x_{ji}^{ba})=2(x^-)_{ij}^{ab}$. Hence

$$D[x]=\sum_{ijab}x_{ij}^{ab}\,a^\dagger_\alpha b^\dagger_\beta j_\beta i_\alpha+\sum_\mu\sum_{i<j,\;a<b}2(x^-)_{ij}^{ab}\,a^\dagger_\mu b^\dagger_\mu j_\mu i_\mu.\tag{9}$$

Acting on $\Phi$, the terms of (9) give distinct orthonormal determinants. In the overlap of $D[x]\Phi$ with $D[y]\Phi$:

- the opposite-spin determinants contribute $x\cdot y=x^+\cdot y^++x^-\cdot y^-$;
- each of the two same-spin sets contributes $4\sum_{i<j,\,a<b}(x^-)_{ij}^{ab}(y^-)_{ij}^{ab}=x^-\cdot y^-$.

Adding them,

$$\langle D[x]\Phi|D[y]\Phi\rangle=x^+\cdot y^++3\,x^-\cdot y^-.\tag{10}$$

The singlet-paired and triplet-paired doubles are orthogonal subspaces. The factor 3 counts the three components $M$.

**Energy.** Since $\langle\Phi|T=0$, equation (3) gives $E=\langle\Phi|He^T|\Phi\rangle$. A two-body operator does not connect $\Phi$ to excitations above doubles, so

$$E_{\rm corr}=E-\langle\Phi|H|\Phi\rangle=\langle H\Phi|T\Phi\rangle.$$

The doubly excited part of $H\Phi$ comes from the terms in which both generators excite. It equals $D[g]\Phi$ with $g_{ij}^{ab}=(ai|bj)=(ia|jb)$, the last step using real orbitals. Apply (10), and use $g^+\cdot\sigma=g\cdot\sigma$ and $g^-\cdot\pi=g\cdot\pi$:

$$\boxed{E_{\rm corr}=\sum_{ijab}\left(\sigma_{ij}^{ab}+3\pi_{ij}^{ab}\right)(ia|jb)}\tag{11}$$

By (4) the bracket can also be written $2t_{ij}^{ab}-t_{ij}^{ba}$.

**Pair energies.** Put $E_S=g\cdot\sigma$ and $E_T=3\,g\cdot\pi$. The index pairs $(i,j)$ and $(j,i)$ contribute equally, so $E_S=\sum_{i\le j}e^S_{ij}$ and $E_T=\sum_{i<j}e^T_{ij}$ with

$$e^S_{ij}=(2-\delta_{ij})\sum_{ab}\sigma_{ij}^{ab}(ia|jb),\qquad e^T_{ij}=6\sum_{ab}\pi_{ij}^{ab}(ia|jb).\tag{12}$$

The count leading to (10) also shows that same-spin determinants carry $\tfrac23E_T$, and opposite-spin determinants carry $E_S+\tfrac13E_T$. Removing $\pi$ thus removes the same-spin amplitudes together with the $M=0$ part of the opposite-spin amplitudes.

## 5. The CCD0 equations

Singlet-paired CCD, or CCD0, sets $\pi=0$ and requires $\bar H\Phi$ to be orthogonal to the excitations that are kept. By (10), for every array $x$,

$$\langle D[x^+]\Phi|\bar H\Phi\rangle=x^+\cdot\Omega^+.$$

This vanishes for all $x$ if and only if $\Omega^+=0$. The method is therefore

$$\boxed{T=D[\sigma],\qquad \Omega_{ij}^{ab}[\sigma]+\Omega_{ij}^{ba}[\sigma]=0,\qquad E_{\rm corr}^{\rm CCD0}=\sum_{ijab}\sigma_{ij}^{ab}(ia|jb)}\tag{13}$$

Both $\sigma$ and $\Omega^+$ have the symmetry of $\sigma$ in (5), so there are $\tfrac14n(n+1)v(v+1)$ equations for as many unknowns.

No condition is placed on $\Omega^-$. If it happens to vanish, the CCD0 solution also solves (3). The $\sigma$ of CCD obeys $\Omega^+[\sigma+\pi]=0$, whereas that of CCD0 obeys $\Omega^+[\sigma]=0$. The CCD0 energy must therefore be obtained from (13), not by deleting $E_T$ from a converged CCD energy.

## 6. Invariance under orbital rotations

Rotate the occupied orbitals among themselves and the virtual orbitals among themselves, with real orthogonal matrices $U$ and $V$:

$$\varphi'_i=\sum_kU_{ki}\varphi_k,\qquad \varphi'_a=\sum_cV_{ca}\varphi_c.$$

The operator $H$ is unchanged. The determinant $\Phi$ acquires one factor $\det U$ for each spin, and $(\det U)^2=1$. The generators become $E'_{ai}=\sum_{ck}V_{ca}U_{ki}E_{ck}$. For any array define

$$(x')_{ij}^{ab}=\sum_{klcd}U_{ki}U_{lj}V_{ca}V_{db}\,x_{kl}^{cd}.\tag{14}$$

Three facts follow.

1. Orthogonality of $U$ and $V$ gives $D'[x']=D[x]$, where $D'$ is built from the $E'_{ai}$.
2. For the same reason, $x'\cdot y'=x\cdot y$.
3. The same matrix $V$ acts on both upper indices, so exchanging $a,b$ in $x'$ amounts to exchanging $c,d$ in $x$. Hence $(x')^\pm=(x^\pm)'$.

Let $\sigma$ solve (13) in the old orbitals. By fact 3, $\sigma'$ is symmetric and is an admissible CCD0 array in the new orbitals. By fact 1 it gives the same operator $T$, hence the same $\bar H$, and its residual array is $\Omega'$. By fact 3 again, $(\Omega')^+=(\Omega^+)'=0$.

So $\sigma'$ solves the CCD0 equations in the new orbitals, with the same wavefunction and energy. **CCD0 is invariant to occupied–occupied and virtual–virtual rotations.**

The integrals $g$ also transform by (14). Facts 2 and 3 then show that in full CCD the sums $E_S$ and $E_T$ are separately invariant.

## 7. Two electrons, and pair CCD

### Two-electron singlets

For $n=1$ every amplitude has $i=j$. By (5), $\pi$ and $\Omega^-$ vanish identically, so CCD0 and CCD coincide.

The operator $T^2$ would remove four electrons, so $e^{\pm T}=1\pm T$ on two-electron states. Let $Q$ project on the doubly excited determinants. Then

$$Q\bar H\Phi=QH(1+T)\Phi-QTH(1+T)\Phi.$$

In the last term $T$ annihilates every component of $H(1+T)\Phi$ except that along $\Phi$, whose coefficient is $E$. The term thus equals $E\,T\Phi$, and the CCD0 equations become

$$\langle\Phi|H(1+T)|\Phi\rangle=E,\qquad QH(1+T)\Phi=E\,T\Phi.\tag{15}$$

These are the eigenvalue equations of $H$ in the space of $\Phi$ and its singlet doubles, with the coefficient of $\Phi$ set to 1. Conversely, each eigenvector in that space with a nonzero coefficient of $\Phi$ can be scaled to this form. **For a two-electron singlet, CCD0 is exact within the doubles space:** it equals doubles configuration interaction (CI).

Full CI also contains single excitations. Its singlet spatial function is $\sum_{pq}C_{pq}\varphi_p(1)\varphi_q(2)$ with $C$ real and symmetric. An orthogonal transformation diagonalises $C$ and gives the natural orbitals. Choose one with a nonzero coefficient as the occupied orbital. The state then has no singles and satisfies (15), so in these orbitals CCD0 reproduces full CI in the given basis. This transformation may mix occupied with virtual orbitals and lies outside the invariance of Section 6.

Equation (15) also holds for a pair outside a frozen, doubly occupied core. The core adds a constant to $H$ and replaces $h$ by

$$h^{\rm c}_{pq}=h_{pq}+\sum_{k\in{\rm core}}\left[2(pq|kk)-(pk|kq)\right].$$

With all inner shells frozen, CCD0, CCD and doubles CI therefore agree for the $2s^2$ pair of Be and for the $3s^2$ pair of Mg.

### Pair CCD

Pair CCD (pCCD) keeps the amplitudes $t_{ii}^{aa}$ and sets all others to zero. By (5), $t_{ii}^{aa}=\sigma_{ii}^{aa}$. Since $S^\dagger_{pp}=\sqrt2\,p^\dagger_\alpha p^\dagger_\beta$, the $i=j$, $a=b$ part of $D[\sigma]$ in (8) is

$$T_{\rm p}=\sum_{ia}\sigma_{ii}^{aa}\,a^\dagger_\alpha a^\dagger_\beta\,i_\beta i_\alpha.\tag{16}$$

The pCCD equations project $\bar H\Phi$ on the determinants that (16) creates. By (9) they read $\Omega_{ii}^{aa}=0$. They are the $i=j$, $a=b$ members of (13), evaluated with the remaining amplitudes set to zero. **The CCD0 ansatz contains pCCD as its $i=j$, $a=b$ part.**

The pCCD form is not preserved by (14). Take $\varphi'_a=\varphi_a\cos\theta+\varphi_b\sin\theta$ and $\varphi'_b=-\varphi_a\sin\theta+\varphi_b\cos\theta$. A pCCD array then acquires the off-diagonal element

$$(\sigma')_{ii}^{ab}=\tfrac12\sin2\theta\,\left(\sigma_{ii}^{bb}-\sigma_{ii}^{aa}\right).\tag{17}$$

Conversely, any $\sigma$ is a sum of products of a symmetric matrix in $ij$ and a symmetric matrix in $ab$. Diagonalising each factor writes $\sigma$ as a linear combination of arrays $u_iu_jw_aw_b$ with unit vectors $u$ and $w$. Each such array is a single pair amplitude in suitably rotated orbitals. The $\sigma$ arrays therefore form the smallest linear space that contains the pCCD arrays and is closed under (14).

For $n=1$, $\sigma$ is a single symmetric matrix in $ab$. In the virtual orbitals that diagonalise it, pCCD reproduces CCD0.

## 8. Pair energies at second order

Now take canonical Hartree–Fock orbitals with energies $\varepsilon_p$, and assume

$$\Delta_{ij}^{ab}=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j>0.$$

Write $H=\hat F+W$ with $\hat F=\sum_p\varepsilon_pE_{pp}$, and count $t$ as first order in $W$. The first-order residual is the doubles part of $(W+[\hat F,T])\Phi$. By (1), $[\hat F,E_{ai}]=(\varepsilon_a-\varepsilon_i)E_{ai}$, so

$$\Omega_{ij}^{ab}=g_{ij}^{ab}+\Delta_{ij}^{ab}\,t_{ij}^{ab}.$$

Because $\Delta$ is symmetric in $ab$, the conditions $\Omega^+=0$ and $\Omega^-=0$ decouple. Element by element,

$$\sigma=-g^+/\Delta,\qquad \pi=-g^-/\Delta.\tag{18}$$

At this order CCD0 and CCD have the same $\sigma$. Inserting (18) in (12) gives

$$e^S_{ij}=-\frac{2-\delta_{ij}}4\sum_{ab}\frac{[(ia|jb)+(ib|ja)]^2}{\Delta_{ij}^{ab}},\qquad e^T_{ij}=-\frac32\sum_{ab}\frac{[(ia|jb)-(ib|ja)]^2}{\Delta_{ij}^{ab}}.\tag{19}$$

Neither is positive. At second order CCD0 thus lies above CCD by $|E_T|$. Two limits for a pair $i<j$ follow from (19):

- If $(ia|jb)=(ib|ja)$ for all $a,b$, then $e^T_{ij}=0$ and CCD0 keeps the whole second-order pair energy.
- If no virtual orbital overlaps both $\varphi_i$ and $\varphi_j$ in space, then $(ia|jb)(ib|ja)=0$. The two squares are equal, $e^T_{ij}=3e^S_{ij}$, and CCD0 keeps one quarter.

## 9. Numerical illustration: a model beryllium atom

**Model.** Take four electrons and a fixed point nucleus with $Z$ = 4. The radial basis is

$$s:\ e^{-\zeta_1r},\ \ re^{-\zeta_2r};\qquad p:\ re^{-\eta_1r},\ \ re^{-\eta_2r}.$$

Each $p$ function is multiplied by the three real harmonics $\xi=x,y,z$. The assumed exponents, in inverse bohr, are $\zeta_1$ = 3.7, $\zeta_2$ = 1.0, $\eta_1$ = 1.0 and $\eta_2$ = 4.0. All results below belong to this model.

**Integrals.** The expansion $r_{12}^{-1}=\sum_\lambda r_<^\lambda\,r_>^{-\lambda-1}P_\lambda(\cos\gamma)$, with $\gamma$ the angle between the two position vectors, leads to the radial integrals

$$R^\lambda(f_1f_2|f_3f_4)=\iint f_1(r_1)f_2(r_1)\,\frac{r_<^\lambda}{r_>^{\lambda+1}}\,f_3(r_2)f_4(r_2)\,r_1^2r_2^2\,dr_1dr_2.$$

For basis functions, the factors multiplying the kernel are $r_1^{m_1}e^{-\kappa_1r_1}$ and $r_2^{m_2}e^{-\kappa_2r_2}$, volume elements included. Integrating first over $r_1$, the region $r_1>r_2$ gives

$$\sum_{\tau=0}^{m_1-\lambda-1}\frac{(m_1-\lambda-1)!\,(m_2+\lambda+\tau)!}{\tau!\;\kappa_1^{\,m_1-\lambda-\tau}\,(\kappa_1+\kappa_2)^{m_2+\lambda+\tau+1}}.$$

The other region gives the same expression with the labels 1 and 2 exchanged.

**Orbitals.** Both $s$ orbitals are occupied, so the basis fixes $\Phi$. The Fock operator is spherical and does not couple $s$ to $p$, which makes $\Phi$ a Hartree–Fock solution. Its block of angular momentum $\ell$ is

$$F_{f_1f_2}=\int\left[\frac12\frac{df_1}{dr}\frac{df_2}{dr}+\left(\frac{\ell(\ell+1)}{2r^2}-\frac Zr\right)f_1f_2\right]r^2dr+\sum_i\left[2R^0(f_1f_2|ii)-\frac{R^\ell(f_1i|f_2i)}{2\ell+1}\right].\tag{20}$$

Orthonormalising and diagonalising each $2\times2$ block gives occupied orbitals $1s$ and $2s$ at −127 eV and −8.15 eV. The virtual radial functions, labelled $A$ and $B$ below, lie at 3.41 eV and 124 eV.

**Singlet and triplet pair energies.** An $sp$ density is a pure dipole, so

$$(i\,A\xi|j\,B\xi')=\tfrac13\,\delta_{\xi\xi'}\,R^1(iA|jB).$$

Summing (19) over the three directions gives

$$e^S_{ij}=-\frac{2-\delta_{ij}}{12}\sum_{AB}\frac{[R^1(iA|jB)+R^1(iB|jA)]^2}{\Delta_{ij}^{AB}},\qquad e^T_{ij}=-\frac12\sum_{AB}\frac{[R^1(iA|jB)-R^1(iB|jA)]^2}{\Delta_{ij}^{AB}}.$$

The triplet terms vanish for $A=B$, so a single radial $p$ function would give no triplet energy. With two, the second-order values are:

| Pair | Singlet (meV) | Triplet (meV) |
|---|---|---|
| $1s,1s$ | -435.2 | 0 |
| $1s,2s$ | -19.2 | -32.2 |
| $2s,2s$ | -579.9 | 0 |
| Sum | -1034.4 | -32.2 |

The triplet pair, which CCD0 discards, carries 63 percent of the intershell energy and 3.0 percent of the total second-order energy of -1066.6 meV.

**The valence pair to all orders.** Freeze $1s$, so that (15) applies with $h^{\rm c}$ given by (20) with the sum restricted to $i=1s$. The spherical reference couples to the doubles of zero total angular momentum. These are the symmetric combinations of

$$|AB\rangle=A(r_1)B(r_2)\,\sqrt3\cos\gamma,$$

where the angular factor has unit mean square over directions.

The average of $\sqrt3\cos\gamma\,P_1$ is $1/\sqrt3$. The averages of $3\cos^2\gamma\,P_\lambda$ are 1 for $\lambda=0$, $2/5$ for $\lambda=2$, and zero otherwise. Apart from the core constant,

$$\langle\Phi|H|\Phi\rangle=2h^{\rm c}_{2s,2s}+R^0(2s\,2s|2s\,2s),\qquad \langle\Phi|H|AB\rangle=\tfrac1{\sqrt3}R^1(2s\,A|2s\,B),$$

$$\langle AB|H|A'B'\rangle=h^{\rm c}_{AA'}\delta_{BB'}+\delta_{AA'}h^{\rm c}_{BB'}+R^0(AA'|BB')+\tfrac25R^2(AA'|BB').$$

The reference and the three symmetric combinations form a $4\times4$ matrix. Its lowest eigenvalue gives the valence CCD0 correlation energy, -1217.7 meV, which is 2.10 times the second-order $2s,2s$ value. The weight of $\Phi$ in the normalised state is 0.900.

Deleting the combination with $A\ne B$ gives pCCD in the canonical orbitals, which lies 0.025 meV higher. After the two radial $p$ functions are rotated to diagonalise $\sigma$, pCCD gives -1217.7 meV, equal to CCD0.